**Semicore ghost level in a linearized augmented basis**

The program treats p states in a screened well with $Z=64$, using inside the sphere of radius $S$ the valence solution $u$ and its energy derivative $\dot u$. It asserts that the secular equation for this basis agrees with explicit diagonalization, which gives a valence level at its true 4.077 eV and a semicore level at −12.09 eV instead of −15.74 eV. For four sphere radii and two cell edges it asserts that a misplaced level lies below the valence energy exactly when $\dot u(S)/u(S)>0$. It also asserts a lower bound on the semicore weight of the ghost; the computed weight is 0.972. Doubling the distance of the linearization energy from the semicore level raises the error by a factor of 16.7, within the asserted range around the fourth-power law. With one local orbital, the semicore and valence levels are asserted to agree with the true ones within $10^{-4}$ eV, and the printed errors are below $10^{-7}$ eV. Dirac levels of the same well show a semicore spin–orbit splitting of 3.3 eV, which the model neglects.

## Numerical check

```python
"""
Result under test: in a radial well with semicore (5p) and valence (6p) states,
an augmented basis {u, udot} linearized at the valence energy Ev keeps Ev exact
but misplaces the semicore level. With eps = E - Ev the levels obey
  eps^2 N - eps C (ud b + N u a) - C ud a = 0,  a = u'-L u,  b = ud'-L ud,
all taken at the sphere radius S. A misplaced level lies below Ev if and only if
ud(S)/u(S) > 0. One local orbital at the semicore energy restores both levels.
Symbols: u = r * radial function, normalized in the sphere; ud = du/dE;
N = <ud|ud>; C = hbar^2/2m; L = logarithmic derivative of the exterior solution.
Units: eV and nm. Cell edges: bonding (P/r)'=0, antibonding P=0.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.linalg import eigh, null_space
from scipy.optimize import brentq
from scipy.special import eval_jacobi

C = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18
COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
HBARC = sc.hbar * sc.c / sc.e * 1e9
MC2 = sc.m_e * sc.c**2 / sc.e
Z, A_SCREEN, R_CELL, S_MAIN = 64, 0.022, 0.20, 0.15
R_START = 1e-6


def potential(r):
    return -Z * COUL / (r * (1 + r / A_SCREEN)**2)


def effective_potential(r):
    return potential(r) + 2 * C / r**2


def gauss(n):
    x, w = np.polynomial.legendre.leggauss(n)
    return (x + 1) / 2, w / 2


# ---------- true levels: global polynomial basis over the whole cell ----------
def global_functions(r, n):
    k = np.arange(n)[:, None]
    s = np.sqrt(np.atleast_1d(r) / R_CELL)[None, :]
    x = 2 * s - 1
    jac = eval_jacobi(k, 0.0, 9.0, x)
    djac = (k > 0) * (k + 10) * eval_jacobi(np.maximum(k - 1, 0), 1.0, 10.0, x)
    scale = np.sqrt((k + 5) / R_CELL)
    value = scale * s**4 * jac
    slope = scale * (4 * s**3 * jac + s**4 * djac) / (2 * R_CELL * s)
    return value, slope


def true_levels(n=50, antibonding=False):
    s, ws = gauss(170)
    r, w = R_CELL * s**2, 2 * R_CELL * s * ws
    f, df = global_functions(r, n)
    edge = global_functions(R_CELL, n)[0][:, 0]
    ham = C * (df * w) @ df.T + (f * w * effective_potential(r)) @ f.T
    ham -= C / R_CELL * np.outer(edge, edge)
    over = (f * w) @ f.T
    t = null_space(edge[None, :]) if antibonding else np.eye(n)
    e, v = eigh(t.T @ ham @ t, t.T @ over @ t)
    return e, t @ v


# ---------- radial solutions and their energy derivatives ----------
def inner_mesh(S):
    s, ws = gauss(80)
    return R_START + (S - R_START) * s**2, 2 * (S - R_START) * s * ws


def radial_pair(E, S):
    """u and ud: row 0 values, row 1 slopes; last column is the point S."""
    def rhs(r, y):
        q = (effective_potential(r) - E) / C
        return [y[1], q * y[0], y[3], q * y[2] - y[0] / C]
    r, w = inner_mesh(S)
    g = Z * COUL / (4 * C)
    p0 = 1e6 * R_START**2 * (1 - g * R_START)
    dp0 = 1e6 * (2 * R_START - 3 * g * R_START**2)
    sol = solve_ivp(rhs, (R_START, S), [p0, dp0, 0.0, 0.0], method="DOP853",
                    t_eval=np.append(r, S), rtol=1e-11, atol=1e-22,
                    first_step=1e-7)
    p, pd = sol.y[:2], sol.y[2:]
    norm = w @ p[0, :-1]**2
    mix = w @ (p[0, :-1] * pd[0, :-1]) / norm
    return p / np.sqrt(norm), (pd - mix * p) / np.sqrt(norm)


# ---------- explicit augmented basis, all matrix elements by quadrature ----------
def augmented_levels(functions, S, degree=16, smooth=True, antibonding=False):
    """smooth=True: value and slope matched at S; False: value only."""
    r, w = inner_mesh(S)
    f = np.array([q / np.sqrt(w @ q[0, :-1]**2) for q in functions])
    fv, fs = f[:, 0, :-1], f[:, 1, :-1]
    x, wx = gauss(90)
    width = R_CELL - S
    ro, wo = S + width * x, width * wx
    pts = np.concatenate([2 * x - 1, [-1.0, 1.0]])
    gv, gs = [], []
    for j in range(degree + 1):
        leg = np.polynomial.legendre.Legendre.basis(j)
        c = np.sqrt((2 * j + 1) / width)
        gv.append(c * leg(pts))
        gs.append(c * leg.deriv()(pts) * 2 / width if j else 0 * pts)
    gv, gs = np.array(gv), np.array(gs)
    k, m = len(f), degree + 1
    ham, over = np.zeros((k + m, k + m)), np.zeros((k + m, k + m))
    ham[:k, :k] = C * (fs * w) @ fs.T + (fv * w * effective_potential(r)) @ fv.T
    over[:k, :k] = (fv * w) @ fv.T
    go, dgo = gv[:, :-2], gs[:, :-2]
    ham[k:, k:] = (C * (dgo * wo) @ dgo.T
                   + (go * wo * effective_potential(ro)) @ go.T
                   - C / R_CELL * np.outer(gv[:, -1], gv[:, -1]))
    over[k:, k:] = (go * wo) @ go.T
    rows = [np.concatenate([f[:, 0, -1], -gv[:, -2]])]
    if smooth:
        rows.append(np.concatenate([f[:, 1, -1], -gs[:, -2]]))
    if antibonding:
        rows.append(np.concatenate([np.zeros(k), gv[:, -1]]))
    t = null_space(np.array([q / np.linalg.norm(q) for q in rows]))
    e, v = eigh(t.T @ ham @ t, t.T @ over @ t)
    v = t @ v
    waves = np.hstack([v[:k].T @ fv, v[k:].T @ go])
    return e, waves, np.append(r, ro), np.append(w, wo)


def exterior_log_derivative(E, S):
    sol = solve_ivp(lambda r, y: [y[1], (effective_potential(r) - E) / C * y[0]],
                    (R_CELL, S), [1.0, 1 / R_CELL], method="DOP853",
                    rtol=1e-11, atol=1e-12)
    return sol.y[1, -1] / sol.y[0, -1]


# ---------- Dirac levels of the same well, to size neglected relativity ----------
def dirac_mismatch(E, kappa, light_factor=1.0):
    hc, rest = HBARC * light_factor, MC2 * light_factor**2
    za = Z * COUL / hc

    def rhs(r, y):
        t = E - potential(r)
        return [-kappa / r * y[0] + (t + 2 * rest) / hc * y[1],
                kappa / r * y[1] - t / hc * y[0]]
    start = [za, np.sqrt(kappa**2 - za**2) + kappa]
    sol = solve_ivp(rhs, (R_START, R_CELL), start, method="DOP853",
                    rtol=1e-9, atol=1e-18, first_step=1e-7)
    y = sol.y[:, -1]
    return rhs(R_CELL, y)[0] - y[0] / R_CELL


# ===== true levels =====
levels, vectors = true_levels()
levels_small, _ = true_levels(40)
Es, Ev, E3 = levels[3:6]
shift_true = np.max(np.abs(levels[3:6] - levels_small[3:6]))
assert shift_true < 1e-5
for energy in (Es, Ev):
    p, pd = radial_pair(energy, R_CELL)
    miss = p[1, -1] - p[0, -1] / R_CELL
    dmiss = pd[1, -1] - pd[0, -1] / R_CELL
    assert abs(miss / dmiss) < 1e-5
anti, _ = true_levels(antibonding=True)
print(f"Z = {Z}, screening length = {A_SCREEN} nm, cell radius = {R_CELL} nm")
print(f"sphere radius S = {S_MAIN} nm, C = {C:.6f} eV nm^2")
print(f"true 4p core level = {levels[2]:.3f} eV")
print(f"true semicore Es = {Es:.4f} eV, valence Ev = {Ev:.4f} eV")
print(f"next true level E3 = {E3:.4f} eV, Ev-Es = {Ev-Es:.4f} eV")
print(f"basis shift of true levels (40 to 50 functions) = {shift_true:.1e} eV")

# ===== linearization at the valence energy =====
u, ud = radial_pair(Ev, S_MAIN)
r_in, w_in = inner_mesh(S_MAIN)
N = w_in @ ud[0, :-1]**2
us, ds, ud_s, dd_s = u[0, -1], u[1, -1], ud[0, -1], ud[1, -1]
assert abs(C * (ds * ud_s - us * dd_s) - 1) < 1e-6
step = 0.02
up, um = radial_pair(Ev + step, S_MAIN)[0], radial_pair(Ev - step, S_MAIN)[0]
assert abs((up[0, -1] - um[0, -1]) / (2 * step) / ud_s - 1) < 1e-3
core = (vectors.T @ global_functions(r_in, 50)[0])[:4]
leak = 1 - w_in @ core[3]**2
core_weight = max((w_in @ (c * q[0, :-1]))**2 / (w_in @ q[0, :-1]**2)
                  for c in core[:3] for q in (u, ud))
assert core_weight < 1e-5
print(f"u(S) = {us:.4f} nm^-1/2, u'(S) = {ds:.3f} nm^-3/2")
print(f"ud(S) = {ud_s:.5f} nm^-1/2/eV, ud'(S) = {dd_s:.4f} nm^-3/2/eV")
print(f"ud(S)/u(S) = {ud_s/us:.5f} 1/eV, sqrt(N) = {np.sqrt(N):.5f} 1/eV")
print(f"(Ev-Es)*sqrt(N) = {(Ev-Es)*np.sqrt(N):.3f} (no unit)")
print(f"semicore charge outside the sphere = {100*leak:.3f} percent")
print(f"largest deep-core weight in u or ud = {core_weight:.1e}")


def secular(E):
    eps, L = E - Ev, exterior_log_derivative(E, S_MAIN)
    a, b = ds - L * us, dd_s - L * ud_s
    return eps**2 * N - eps * C * (ud_s * b + N * us * a) - C * ud_s * a


ghost = brentq(secular, Ev - 300, Ev - 0.05, xtol=1e-10)
loose = augmented_levels([u, ud], S_MAIN, smooth=False)[0]
assert abs(loose[0] - ghost) < 1e-5 and abs(loose[1] - Ev) < 1e-5
assert ghost > Es + 0.1
print(f"ghost from secular equation = {ghost:.4f} eV")
print(f"ghost from explicit matrix, value matched = {loose[0]:.4f} eV")
print(f"misplacement ghost-Es = {ghost-Es:.4f} eV, Ev-ghost = {Ev-ghost:.4f} eV")

excess = []
for degree in (8, 16, 32, 64):
    e = augmented_levels([u, ud], S_MAIN, degree)[0]
    assert abs(e[1] - Ev) < 1e-4
    excess.append(e[0] - ghost)
    print(f"value+slope matched, exterior degree {degree}: ghost = {e[0]:.4f} eV")
assert min(excess) > 0 and 3 < excess[2] / excess[3] < 5.5
print(f"ratio of ghost excess, degree 32 to 64 = {excess[2]/excess[3]:.3f}")

e, waves, r_all, w_all = augmented_levels([u, ud], S_MAIN, smooth=False)
exact_waves = vectors.T @ global_functions(r_all, 50)[0]
weights = (exact_waves[:6] @ (w_all * waves[0]))**2
bound = (E3 - ghost) / (E3 - Es)
assert weights[3] > bound - 1e-4 and weights[4] < 1e-6
print(f"semicore weight of ghost = {weights[3]:.4f}, lower bound = {bound:.4f}")
print(f"valence weight of ghost = {weights[4]:.1e}")

# ===== sign criterion for several spheres and both cell edges =====
for antibonding, ev_edge in ((False, Ev), (True, anti[4])):
    name = "antibonding" if antibonding else "bonding"
    for S in (0.13, 0.15, 0.17, 0.19):
        q, qd = radial_pair(ev_edge, S)
        e = augmented_levels([q, qd], S, 16, False, antibonding)[0]
        ratio = qd[0, -1] / q[0, -1]
        assert np.sum(e < ev_edge - 1e-4) == int(ratio > 0)
        print(f"{name}, S={S} nm: ud/u={ratio:.4f} 1/eV, "
              f"lowest two = {e[0]:.3f}, {e[1]:.3f} eV")

# ===== the cause: distance of the linearization energy from the semicore =====
near = []
for d in (1.0, 2.0):
    pair = radial_pair(Es + d, S_MAIN)
    near.append(augmented_levels(pair, S_MAIN, smooth=False)[0][0] - Es)
    print(f"linearized {d:.0f} eV above Es: semicore error = {near[-1]:.3e} eV")
assert near[0] > 0 and 10 < near[1] / near[0] < 25
print(f"error ratio on doubling the distance = {near[1]/near[0]:.2f}")


# ===== one local orbital =====
def local_orbital(E):
    q = radial_pair(E, S_MAIN)[0]
    alpha = C * (q[0, -1] * dd_s - q[1, -1] * ud_s)
    beta = C * (us * q[1, -1] - ds * q[0, -1])
    return q + alpha * u + beta * ud, alpha, beta, q


lo, alpha, beta, semi = local_orbital(Es)
assert abs(lo[0, -1]) < 1e-5 and abs(lo[1, -1]) < 1e-3
overlap = w_in @ (u[0, :-1] * semi[0, :-1])
assert abs(beta - (Ev - Es) * overlap) < 1e-5 * max(1, abs(beta))
print(f"local orbital: alpha = {alpha:.5f}, beta = {beta:.5f} eV")
print(f"overlap <u|u_s> in the sphere = {overlap:.5f}")
for degree in (8, 16):
    fixed = augmented_levels([u, ud, lo], S_MAIN, degree)[0]
    print(f"with local orbital, degree {degree}: {fixed[0]:.4f}, "
          f"{fixed[1]:.4f}, {fixed[2]:.4f} eV")
assert abs(fixed[0] - Es) < 1e-4 and abs(fixed[1] - Ev) < 1e-4
assert fixed[2] > E3 - 1e-4
print(f"remaining errors: semicore {abs(fixed[0]-Es):.1e} eV, "
      f"valence {abs(fixed[1]-Ev):.1e} eV")
off = []
for d in (1.0, 2.0):
    trial = local_orbital(Es + d)[0]
    off.append(augmented_levels([u, ud, trial], S_MAIN, smooth=False)[0][0] - Es)
    print(f"local orbital set {d:.0f} eV too high: error = {off[-1]:.3e} eV")
assert off[0] > 0 and 3 < off[1] / off[0] < 5.3
print(f"error ratio on doubling that offset = {off[1]/off[0]:.2f}")
other = augmented_levels([u, ud, lo], S_MAIN, 16, True, True)[0]
assert other[0] > anti[3] - 1e-4 and other[1] > anti[4] - 1e-4
print(f"same basis, antibonding edge: errors {other[0]-anti[3]:.4f} (semicore), "
      f"{other[1]-anti[4]:.4f} eV (valence)")

# ===== neglected effects =====
print(f"edge-to-edge spread: semicore {anti[3]-Es:.3f} eV, "
      f"valence {anti[4]-Ev:.3f} eV")
semicore_dirac = []
for kappa, label in ((1, "p1/2"), (-2, "p3/2")):
    slow = brentq(dirac_mismatch, Es - 1, Es + 1, args=(kappa, 100.0), xtol=1e-8)
    assert abs(slow - Es) < 5e-3
    grid = np.linspace(Es - 20, Ev + 4, 30)
    values = [dirac_mismatch(x, kappa) for x in grid]
    roots = [brentq(dirac_mismatch, grid[i], grid[i + 1], args=(kappa,), xtol=1e-8)
             for i in range(29) if values[i] * values[i + 1] < 0]
    assert len(roots) == 2
    semicore_dirac.append(roots[0])
    print(f"Dirac {label}: semicore {roots[0]:.3f} eV, valence {roots[1]:.3f} eV")
split = semicore_dirac[1] - semicore_dirac[0]
mean_shift = (semicore_dirac[0] + 2 * semicore_dirac[1]) / 3 - Es
assert split > 0
print(f"semicore spin-orbit splitting = {split:.3f} eV, "
      f"mean relativistic shift = {mean_shift:.3f} eV")
print("finished without a failed check")
```

It prints:

```
Z = 64, screening length = 0.022 nm, cell radius = 0.2 nm
sphere radius S = 0.15 nm, C = 0.038100 eV nm^2
true 4p core level = -222.815 eV
true semicore Es = -15.7354 eV, valence Ev = 4.0768 eV
next true level E3 = 54.3678 eV, Ev-Es = 19.8122 eV
basis shift of true levels (40 to 50 functions) = 7.5e-09 eV
u(S) = 4.1395 nm^-1/2, u'(S) = 105.774 nm^-3/2
ud(S) = 0.15766 nm^-1/2/eV, ud'(S) = -2.3120 nm^-3/2/eV
ud(S)/u(S) = 0.03809 1/eV, sqrt(N) = 0.03945 1/eV
(Ev-Es)*sqrt(N) = 0.782 (no unit)
semicore charge outside the sphere = 14.305 percent
largest deep-core weight in u or ud = 2.9e-08
ghost from secular equation = -12.0912 eV
ghost from explicit matrix, value matched = -12.0912 eV
misplacement ghost-Es = 3.6441 eV, Ev-ghost = 16.1681 eV
value+slope matched, exterior degree 8: ghost = -11.8557 eV
value+slope matched, exterior degree 16: ghost = -12.0325 eV
value+slope matched, exterior degree 32: ghost = -12.0765 eV
value+slope matched, exterior degree 64: ghost = -12.0876 eV
ratio of ghost excess, degree 32 to 64 = 4.000
semicore weight of ghost = 0.9722, lower bound = 0.9480
valence weight of ghost = 1.2e-18
bonding, S=0.13 nm: ud/u=0.1094 1/eV, lowest two = -15.137, 4.077 eV
bonding, S=0.15 nm: ud/u=0.0381 1/eV, lowest two = -12.091, 4.077 eV
bonding, S=0.17 nm: ud/u=0.0050 1/eV, lowest two = -0.216, 4.077 eV
bonding, S=0.19 nm: ud/u=-0.0150 1/eV, lowest two = 4.077, 22.869 eV
antibonding, S=0.13 nm: ud/u=0.0067 1/eV, lowest two = 11.279, 28.242 eV
antibonding, S=0.15 nm: ud/u=-0.0135 1/eV, lowest two = 28.242, 70.243 eV
antibonding, S=0.17 nm: ud/u=-0.0437 1/eV, lowest two = 28.242, 105.387 eV
antibonding, S=0.19 nm: ud/u=-0.1930 1/eV, lowest two = 28.242, 211.323 eV
linearized 1 eV above Es: semicore error = 1.153e-05 eV
linearized 2 eV above Es: semicore error = 1.926e-04 eV
error ratio on doubling the distance = 16.71
local orbital: alpha = 0.07208, beta = 11.21201 eV
overlap <u|u_s> in the sphere = 0.56591
with local orbital, degree 8: -15.7354, 4.0768, 55.7595 eV
with local orbital, degree 16: -15.7354, 4.0768, 55.7055 eV
remaining errors: semicore 3.0e-08 eV, valence 1.8e-08 eV
local orbital set 1 eV too high: error = 2.769e-05 eV
local orbital set 2 eV too high: error = 1.118e-04 eV
error ratio on doubling that offset = 4.04
same basis, antibonding edge: errors 0.0001 (semicore), 0.0451 eV (valence)
edge-to-edge spread: semicore 1.716 eV, valence 24.165 eV
Dirac p1/2: semicore -20.446 eV, valence 1.617 eV
Dirac p3/2: semicore -17.106 eV, valence 3.212 eV
semicore spin-orbit splitting = 3.339 eV, mean relativistic shift = -2.484 eV
finished without a failed check
```
